\section*{Ideal B20 Monosilicide Coordinates from Seven Equal Metal–Silicon Distances}

The B20 structure of a monosilicide MSi is cubic, with edge $a$, and belongs to the space group $P2_13$. The cell holds four metal atoms M and four silicon atoms. Positions are written as fractions of the cell edge, and two positions that differ by integers describe the same atom up to a lattice translation. Both species occupy the same kind of site, with one free parameter $x$:
\begin{equation}
\begin{aligned}
&(x,x,x), && (\tfrac12+x,\ \tfrac12-x,\ -x),\\
&(-x,\ \tfrac12+x,\ \tfrac12-x), && (\tfrac12-x,\ -x,\ \tfrac12+x).
\end{aligned}
\end{equation}
The last three are cyclic permutations of one another. The parameter is called $u$ for the metal and $v$ for silicon. Symmetry fixes neither. They are fixed here by a geometrical condition: the seven shortest M–Si distances must be equal. This condition defines an ideal structure. It is not the minimum of an energy, and a real silicide need only come near it.

The symmetry operations carry any metal atom into any other, so it suffices to look at the neighbours of the one at $(u,u,u)$. It is convenient to write $v=-w$ and to use the combinations
\begin{equation}
s=u+w=u-v,\qquad t=u-w=u+v .
\end{equation}
The silicon atom at $(-w,-w,-w)$ is separated from the metal atom by
\begin{equation}
(-w-u,\,-w-u,\,-w-u)=-(s,s,s).
\end{equation}
The second silicon site is $(\tfrac12-w,\tfrac12+w,w)$, and its separation is
\begin{equation}
(\tfrac12-w-u,\ \tfrac12+w-u,\ w-u)=(\tfrac12-s,\ \tfrac12-t,\ -t).
\end{equation}
The other two silicon sites give cyclic permutations of this vector, which have the same length. Integers may be added to any component, because each atom is repeated in every cell.

Take $0<s<\tfrac12$ and small $t$. The second component in (4) can then be $\tfrac12-t$ or, one cell further back, $-\tfrac12-t$. These are nearly equal in size, so both images are near neighbours. With three cyclic permutations of each, the near neighbours number $1+3+3=7$, at distances given by
\begin{align}
d_1^2&=3s^2a^2,\\
d_2^2&=\left[(\tfrac12-s)^2+(\tfrac12-t)^2+t^2\right]a^2,\\
d_3^2&=\left[(\tfrac12-s)^2+(\tfrac12+t)^2+t^2\right]a^2 .
\end{align}
The single neighbour lies on the threefold axis through the metal atom. Each triple is arranged symmetrically about that axis.

Subtracting (6) from (7) leaves
\begin{equation}
d_3^2-d_2^2=\left[(\tfrac12+t)^2-(\tfrac12-t)^2\right]a^2=2t\,a^2 .
\end{equation}
The two triples are therefore at equal distance when $t=0$, which means $v=-u$, or $v=1-u$ after adding a lattice translation. With $t=0$, equality of the single neighbour with the six others requires
\begin{equation}
3s^2=(\tfrac12-s)^2+\tfrac14=s^2-s+\tfrac12,
\qquad\text{so}\qquad 2s^2+s-\tfrac12=0 .
\end{equation}
The roots are
\begin{equation}
s=\frac{-1\pm\sqrt{1+4}}{4},
\end{equation}
or $0.3090$ and $-0.8090$. The positive root lies in the assumed range. Since $t=0$ gives $u=w=s/2$,
\begin{equation}
u=\frac{\sqrt5-1}{8}=0.1545,\qquad v=1-u=0.8455 .
\end{equation}
The common distance follows from (5):
\begin{equation}
d=\sqrt3\,s\,a=\frac{\sqrt3\,(\sqrt5-1)}{4}\,a=0.5352\,a .
\end{equation}

The negative root also makes seven distances equal, but they are not the shortest. Adding 1 to $s=-0.8090$ gives $0.1910$, so a periodic image of the silicon atom on the axis lies at only $\sqrt3\times0.1910\,a=0.331\,a$. The requirement that the seven be nearest neighbours rejects this root.

The range of $s$ and $t$ was assumed above, so it remains to ask whether other parameters satisfy the condition. Reduce both $s$ and $t$ by integers until $|s|\le\tfrac12$ and $|t|\le\tfrac12$. The shortest separation of type (4) then has squared length
\begin{equation}
b^2=\left[(\tfrac12-|s|)^2+(\tfrac12-|t|)^2+t^2\right]a^2 .
\end{equation}
The terms in $t$ can be written as
\begin{equation}
(\tfrac12-|t|)^2+t^2=\tfrac14-|t|\,(1-2|t|)\le\tfrac14 ,
\end{equation}
so $b^2\le\tfrac12a^2$. If the seven shortest distances are equal, their common value is the smallest M–Si distance of all, and it cannot exceed $b$.

The separations of type (3) supply at most one of the seven. Their shortest member, of squared length $3s^2a^2$, is unique unless $|s|=\tfrac12$, and in that case its squared length $\tfrac34a^2$ is too large. At least six of the seven must then be of type (4). The three permutations contribute equally, so each must have at least two images of minimum length. A vector has two equally short images only when one of its components equals $\tfrac12$ modulo 1. For the components $\tfrac12-s$, $\tfrac12-t$ and $-t$ this means $s=0$, $t=0$ or $|t|=\tfrac12$. The case $s=0$ puts metal and silicon on the same point and is excluded. In each of the other two cases exactly one component equals $\tfrac12$, because $s\ne0$ and $t$ cannot be both $0$ and $\tfrac12$. There are then six shortest vectors of type (4), and the seventh must be the neighbour on the axis. Both cases lead to equation (9) with $|s|$ in place of $s$, so $|s|=(\sqrt5-1)/4$.

Let $u_0=(\sqrt5-1)/8$. Inverting (2) gives $u=(t+s)/2$ and $v=(t-s)/2$. With $s=\pm2u_0$ and $t$ a multiple of $\tfrac12$, all solutions in one period are
\begin{equation}
(u,v)=\left(\pm u_0+\tfrac{k}{4},\ \mp u_0+\tfrac{k}{4}\right),\qquad k=0,1,2,3 ,
\end{equation}
which makes eight pairs. They all describe the same structure or its mirror image. Shifting the origin by half a cell along each axis turns the site list for $x$ into the list for $x+\tfrac12$. Inversion turns it into the list for $-x$. Exchanging the first two coordinates and adding $\tfrac14$ to all three turns it into the list for $x+\tfrac14$. For example, $(\tfrac12+x,\tfrac12-x,-x)$ becomes $(\tfrac34-x,\tfrac34+x,\tfrac14-x)$, which is the site $(-x',\tfrac12+x',\tfrac12-x')$ with $x'=x+\tfrac14$, up to a lattice translation. The pair $0.1545$, $0.8455$ is thus the ideal solution for one choice of origin and hand.

The count of eight can be tested without equations (5) to (15), by computing distances directly from the atomic positions. Divide the $(u,v)$ square into boxes of half-width $h$. Moving from the centre of a box to any point in it changes $u$ and $v$ by at most $h$ each, so it displaces the atoms relative to each other by at most $2\sqrt3\,h\,a$. The first and the seventh distance each change by no more than this, and their difference by no more than $4\sqrt3\,h\,a$. A box whose central difference exceeds that bound contains no solution and can be discarded. Starting from $32\times32$ boxes and halving the surviving ones sixteen times leaves boxes around eight points, which are the eight pairs in (15). The average over the boxes at the first pair is $(0.154509,\,0.845491)$. It differs from the formula by about $10^{-7}$, less than the final half-width $h=2.4\times10^{-7}$. The sixth digits differ only because the exact value $0.1545084972\ldots$ lies just below a rounding edge.

The ideal point also has an extremal property. At fixed $a$, the shortest M–Si distance is the smaller of $\sqrt3\,|s|\,a$ and $b$. By (14), $b$ is largest when $t=0$ or $|t|=\tfrac12$, and then $b^2=[(\tfrac12-|s|)^2+\tfrac14]a^2$. As $|s|$ grows from $0$ to $\tfrac12$, the first distance rises and the second falls, so the smaller of the two is greatest where they cross. The crossing is the ideal point. Of all B20 arrangements with a given cell edge, the ideal one therefore keeps unlike atoms as far apart as possible. A grid of step $0.01$ in $u$ and $v$ gives a largest value of $0.5314\,a$, just below the $0.5352\,a$ of the ideal point, which is not on the grid.

The rock-salt structure is a useful limit. It has $u=\tfrac14$ and $v=\tfrac34$, hence $s=\tfrac12$ and $t=0$ modulo 1. The vectors of type (4) become $(0,\pm\tfrac12,0)$ and permutations, which are six neighbours at $0.5\,a$. Two silicon atoms lie on the threefold axis at $\sqrt3\,a/2=0.866\,a$, one on each side of the metal atom. If $s$ is lowered from $\tfrac12$ with $t=0$ and $a$ held fixed, one of these two moves inward while the six near neighbours move outward to $0.5352\,a$. The ideal B20 structure is reached when the seventh neighbour has caught up with the six.

The surroundings of silicon need no new calculation. Because $v=-u$, inversion through the origin exchanges the metal and silicon sites, so each silicon atom has seven metal neighbours at the same distance $d$. For like atoms, the separation between the first two metal sites is $(\tfrac12,\tfrac12-2u,-2u)$. With $2u=s$ and equation (9), its squared length is
\begin{equation}
\left[\tfrac14+(\tfrac12-s)^2+s^2\right]a^2=(3s^2+s^2)\,a^2=4s^2a^2 .
\end{equation}
The component $\tfrac12$ may be replaced by $-\tfrac12$, and there are three permutations, so each atom has six like neighbours at $2sa=0.6180\,a$. Their distance exceeds the M–Si distance by the factor $2/\sqrt3=1.155$.

These lengths involve the golden ratio $\tau=(1+\sqrt5)/2$, which satisfies $\tau^2=\tau+1$. Since $1/\tau=(\sqrt5-1)/2$,
\begin{equation}
u=\frac{1}{4\tau},\qquad s=\frac{1}{2\tau},\qquad
\frac12-s=\frac12\left(1-\frac1\tau\right)=\frac{1}{2\tau^2}.
\end{equation}
Dividing the seven bond vectors by $s$ turns them into
\begin{equation}
-(1,1,1)\quad\text{and}\quad\left(\tfrac1\tau,\ \pm\tau,\ 0\right)\ \text{with its cyclic permutations}.
\end{equation}
They point to seven of the twenty vertices of a regular dodecahedron. To see this, take the regular icosahedron with vertices $(0,\pm\tau,\pm1)$ and cyclic permutations; the centres of its faces are the vertices of a regular dodecahedron. The face with corners $(0,\tau,1)$, $(0,\tau,-1)$ and $(\tau,1,0)$ has its centre along
\begin{equation}
(\tau,\,2\tau+1,\,0)=\tau^2\left(\tfrac1\tau,\,\tau,\,0\right),
\end{equation}
because $\tau^3=\tau^2+\tau=2\tau+1$. The face with corners $(0,\tau,1)$, $(\tau,1,0)$ and $(1,0,\tau)$ has its centre along $(1,1,1)$. Sign changes and cyclic permutations supply the rest.

All vectors in (18) have squared length 3. Their scalar products follow from $\tau-1/\tau=1$ and $\tau+1/\tau=\sqrt5$, and take the values $1$, $-1$ and $-\sqrt5$. The bond angles are therefore $70.53^\circ$ for nine pairs of bonds, $109.47^\circ$ for six and $138.19^\circ$ for six.

Chromium monosilicide, CrSi, has the B20 structure, with a cell edge of roughly $0.46$ nm. The ideal coordinates would give
\begin{align}
d_{\text{Cr--Si}}&=0.5352\times0.46\ \text{nm}=0.246\ \text{nm},\\
d_{\text{Cr--Cr}}=d_{\text{Si--Si}}&=0.6180\times0.46\ \text{nm}=0.284\ \text{nm}.
\end{align}
The next Cr–Si distance, $0.8176\,a=0.376$ nm, is more than half as large again as the first. The shell of seven is thus clearly separated from the silicon atoms beyond it.

Real B20 monosilicides have coordinates near the ideal ones but not equal to them. Rough values are $0.14$ for the metal and $0.85$ for silicon, which give $s=0.14+0.15=0.29$ and $t=0.14-0.15=-0.01$. With $a$ held at $0.46$ nm, equations (5) to (7) become
\begin{align}
d_1&=\sqrt3\times0.29\,a=0.231\ \text{nm},\\
d_3&=\sqrt{0.21^2+0.49^2+0.01^2}\;a=0.245\ \text{nm},\\
d_2&=\sqrt{0.21^2+0.51^2+0.01^2}\;a=0.254\ \text{nm}.
\end{align}
Relative to the ideal distance these are changes of $-6.2\,\%$ for one bond, $-0.4\,\%$ for three and $+3.1\,\%$ for three. The lower $s$ shortens the bond on the axis and lengthens the six others on average, while the non-zero $t$ separates the two triples. Because the coordinates are given to two figures, $s$ and $t$ are each uncertain by up to $0.01$. For the bond on the axis this is about $3\,\%$ of its length, and for $t$ it is as large as $t$ itself. Over the rounding range of the two coordinates the single bond changes by $-9$ to $-3\,\%$ and the longer triple by $+1$ to $+5\,\%$. The shorter triple changes by $-2$ to $+1\,\%$, so not even the sign of its change is fixed. The numbers show only that the spread of the seven distances is several per cent, and they are not a prediction for CrSi.

Two further effects matter for a silicide layer in use, and here both are smaller than the largest of these changes. With a rough expansion coefficient of $10^{-5}$ per K, heating by 500 K lengthens every bond by $0.5\,\%$ if the fractional coordinates stay fixed. The ideal coordinates do not change, since they are pure numbers independent of $a$. A film grown on a (111) plane may also be strained. Suppose that it is stretched by $\varepsilon=1\,\%$ in the plane, that its surface is free of normal stress, and that it is elastically isotropic with Poisson ratio $\nu=0.25$. Its strain along the normal is then
\begin{equation}
\varepsilon_n=-\frac{2\nu}{1-\nu}\,\varepsilon=-\frac{0.5}{0.75}\times1\,\%=-0.67\,\% .
\end{equation}
To first order, a bond at angle $\theta$ to the normal changes by $\varepsilon_n\cos^2\theta+\varepsilon\sin^2\theta$. The bonds of the other three metal atoms follow from (18) by changing the signs of two components, and over all four atoms the ideal bonds have $\cos^2\theta=1$, $\tfrac59$ or $\tfrac19$, so the changes run from $-0.67\,\%$ to about $+0.8\,\%$, again at fixed fractional coordinates. Such a film is no longer cubic, and with the fractional coordinates held fixed the seven distances are no longer equal. For these inputs, the departure of the coordinates from their ideal values gives the largest change of a single bond and the widest spread among the seven, although the $-0.4\,\%$ of the shorter triple is below both the thermal change and the largest film change.

The result applies to silicides with the B20 structure. The contact material NiSi, for example, is normally orthorhombic, and the coordinates found here do not describe it. Nor does the geometry by itself determine a resistivity or the barrier height of a contact; those require the electronic structure at the actual atomic positions. The computed values are collected in the numerical output below.

\section*{Numbers as computed}
\begin{verbatim}
ideal metal coordinate u (formula): 0.154508
ideal silicon coordinate v (formula): 0.845492
u, v from complete search: 0.154509, 0.845491
solutions (u,v) in one period: 8
golden ratio tau: 1.618034
roots s of the quadratic: 0.309017, -0.809017
rejected root, shortest M-Si distance: 0.3308 a
seven equal M-Si distances: 0.535233 a
next M-Si distance: 0.8176 a
six like-atom distances: 0.618034 a
like-atom over M-Si distance: 1.1547
bond vectors from M at (u,u,u), units of a:
  (  0.1910,  -0.5000,   0.0000)
  (  0.1910,   0.5000,   0.0000)
  (  0.0000,   0.1910,   0.5000)
  (  0.0000,   0.1910,  -0.5000)
  (  0.5000,   0.0000,   0.1910)
  ( -0.5000,   0.0000,   0.1910)
  ( -0.3090,  -0.3090,  -0.3090)
bond angle 70.53 degrees, number of pairs: 9
bond angle 109.47 degrees, number of pairs: 6
bond angle 138.19 degrees, number of pairs: 6
largest shortest M-Si distance on grid: 0.5314 a
rock-salt limit, six distances: 0.5000 a
rock-salt limit, next distance: 0.8660 a
CrSi cell edge (rough input): 0.46 nm
CrSi ideal Cr-Si distance: 0.2462 nm
CrSi ideal Cr-Cr and Si-Si distance: 0.2843 nm
CrSi ideal next Cr-Si distance: 0.3761 nm
relaxed coordinates (rough input): 0.14, 0.85
relaxed, one bond: 0.2311 nm, change -6.2 %
relaxed, three bonds: 0.2453 nm, change -0.4 %
relaxed, three bonds: 0.2538 nm, change +3.1 %
expansion coefficient (rough input): 1e-05 per K
temperature rise (input): 500 K
thermal change of every bond: +0.50 %
film in-plane strain (input): 1.00 %
film Poisson ratio (input): 0.25
film strain along the normal: -0.67 %
film bond changes, lowest and highest: -0.67 %, +0.82 %
\end{verbatim}
